# Oxide thickness on silicon from the ratio of two photoelectron signals

## 1. A marked layer in a uniform solid

Take a thick, uniform solid with $n$ identical emitting atoms per volume. X-rays release photoelectrons from one core level, and a detector counts those that leave along the surface normal without losing energy. Suppose that all atoms down to depth $d$ carry a mark that lets us count their electrons separately. How does the ratio of marked to unmarked counts depend on $d$?

Let the probability of losing an electron from the signal in a short path $ds$ be $ds/\lambda$, with the same $\lambda$ everywhere. The probability $P(s)$ of surviving a path $s$ then obeys

$$
P(s+ds)=P(s)\left(1-\frac{ds}{\lambda}\right),
\qquad
\frac{dP}{ds}=-\frac{P}{\lambda},
\qquad
P(s)=e^{-s/\lambda},
$$

where $P(0)=1$ fixes the prefactor. The length $\lambda$ is the attenuation length.

An electron from depth $z$ travels a path $s=z$. Let $K$ collect the X-ray intensity, the cross-section, the analysed area and the detector response. The X-ray intensity is taken as constant over the few attenuation lengths that contribute. The marked and unmarked signals are

$$
I_{\rm m}=Kn\int_0^d e^{-z/\lambda}dz=Kn\lambda\left(1-e^{-d/\lambda}\right),
$$

$$
I_{\rm u}=Kn\int_d^\infty e^{-z/\lambda}dz=Kn\lambda\,e^{-d/\lambda}.
$$

Their sum is $Kn\lambda$ for every $d$: marking atoms moves counts from one signal to the other. The ratio is

$$
\frac{I_{\rm m}}{I_{\rm u}}=\frac{1-e^{-d/\lambda}}{e^{-d/\lambda}}=e^{d/\lambda}-1,
\qquad
d=\lambda\ln\left(1+\frac{I_{\rm m}}{I_{\rm u}}\right).
$$

The "1" in the logarithm comes from adding the two signals. As a check, equal signals give $d=\lambda\ln2$, the depth above which half of the total signal originates.

## 2. A real oxide on silicon

In an SiO$_2$ film on silicon, nature supplies the mark. A silicon core electron is bound more strongly in the oxide than in the substrate, so the two groups appear as separate lines. Call their areas $I_{\rm o}$ (oxide) and $I_{\rm s}$ (substrate), and let $R=I_{\rm o}/I_{\rm s}$.

Two things change. The density of silicon atoms is $n_{\rm o}$ in the oxide and $n_{\rm Si}$ in the substrate, and the attenuation length inside silicon is $\lambda_{\rm Si}$. The assumption of equal attenuation lengths concerns the oxide: electrons of both lines have the same $\lambda$ there. It does not require $\lambda_{\rm Si}=\lambda$.

The model takes the factor $K$ as common to both lines, since they come from the same core level at nearly the same energy. The film is flat and uniform, the interface is sharp, and diffraction is neglected.

A substrate electron that starts at depth $y$ below the interface crosses $y$ of silicon and then $d$ of oxide. Its survival probability is the product of the two factors:

$$
I_{\rm s}=Kn_{\rm Si}\,e^{-d/\lambda}\int_0^\infty e^{-y/\lambda_{\rm Si}}dy
=Kn_{\rm Si}\lambda_{\rm Si}\,e^{-d/\lambda}.
$$

The oxide signal is the marked signal of section 1 with $n$ replaced by $n_{\rm o}$:

$$
I_{\rm o}=Kn_{\rm o}\lambda\left(1-e^{-d/\lambda}\right).
$$

The unknown prefactors are removed by two reference samples measured under the same conditions. Very thick oxide gives $I_{\rm o}^\infty=Kn_{\rm o}\lambda$, and bare silicon gives $I_{\rm s}^\infty=Kn_{\rm Si}\lambda_{\rm Si}$. Their ratio is

$$
R_0=\frac{I_{\rm o}^\infty}{I_{\rm s}^\infty}=\frac{n_{\rm o}\lambda}{n_{\rm Si}\lambda_{\rm Si}}.
$$

Dividing the film signals now gives

$$
\frac{R}{R_0}=\frac{1-e^{-d/\lambda}}{e^{-d/\lambda}}=e^{d/\lambda}-1 .
$$

The raw signals no longer have a constant sum, but the normalized ones do: $I_{\rm o}/I_{\rm o}^\infty+I_{\rm s}/I_{\rm s}^\infty=1$. If the two materials had the same density and attenuation length, $R_0$ would be 1 and section 1 would return. In real spectra the two lines need not keep the same fraction of their intensity in the measured peak, so $K$ can differ between them. A measured $R_0$ contains that difference and the relation above still holds; an $R_0$ calculated from densities and lengths does not contain it.

The method uses line areas, not line positions. In band-alignment work, charging of the oxide can displace its core line and so disturb the inferred band offset. With the attenuation lengths taken as fixed, the same displacement leaves $R$ unchanged as long as both areas can still be determined separately. Silicon atoms in intermediate oxidation states at the interface are a different matter: assigning their signal to one line or the other changes $R$, and the sharp-interface model does not say which choice is right.

## 3. Tilted emission

Now let the detector accept electrons at an angle $\theta$ from the surface normal. A straight path from depth $z$ has length $s=z/\cos\theta$, so

$$
e^{-s/\lambda}=e^{-z/(\lambda\cos\theta)}=e^{-z/L},
\qquad L=\lambda\cos\theta .
$$

Here $L$ is the depth, measured along the normal, over which the signal falls by a factor $e$. In silicon the corresponding depth is $\lambda_{\rm Si}\cos\theta$. Repeating the integrals gives

$$
I_{\rm s}=Kn_{\rm Si}\lambda_{\rm Si}\cos\theta\;e^{-d/L},
\qquad
I_{\rm o}=Kn_{\rm o}\lambda\cos\theta\left(1-e^{-d/L}\right).
$$

The analysed area may also change with tilt, but that change belongs to the common factor $K$. Both $K$ and the explicit $\cos\theta$ cancel in $R$ and in $R_0$, so $R_0$ keeps the value found at normal emission. Therefore

$$
\frac{R}{R_0}=e^{d/L}-1
\quad\Rightarrow\quad
e^{d/L}=1+\frac{R}{R_0}
\quad\Rightarrow\quad
\boxed{\,d=\lambda\cos\theta\,\ln\left(1+\frac{R}{R_0}\right)}
$$

Since $e^{d/L}-1$ rises steadily with $d$, each positive $R$ belongs to one thickness. If the angle is quoted from the surface plane instead of the normal, the cosine becomes a sine.

At $\theta=0$ the result of section 2 returns. Towards grazing emission the path $d/\cos\theta$ grows without limit and the result becomes sensitive to the angle. At fixed $R$ and $R_0$,

$$
\frac{\partial d}{\partial\theta}=-\lambda\sin\theta\,\ln\left(1+\frac{R}{R_0}\right)=-d\tan\theta ,
$$

which diverges relative to $d$ as $\theta\to90^\circ$. The derivation also needs $\lambda$ to be the same at every depth. Elastic scattering bends paths, and $\lambda$ is then an effective length; if that length varies with depth, the formula no longer follows. If it varies only with angle, the formula still holds at each angle, provided that $\lambda$ and $R_0$ are the values for that angle.

## 4. A numerical case

Take the round model values $\lambda=3.0$ nm, $\lambda_{\rm Si}=2.5$ nm, $n_{\rm o}/n_{\rm Si}=0.45$ and $\theta=30^\circ$, with a given ratio $R=1.20$. Then

$$
R_0=0.45\times\frac{3.0}{2.5}=0.540,
\qquad
\frac{R}{R_0}=\frac{1.20}{0.540}=2.222,
$$

$$
L=3.0\ {\rm nm}\times\cos30^\circ=2.598\ {\rm nm},
\qquad
d=2.598\ {\rm nm}\times\ln(3.222)=2.598\ {\rm nm}\times1.170=3.04\ {\rm nm}.
$$

This is 57.4 bohr. The value $R_0=0.540$ belongs to the model. Measured values for SiO$_2$ on silicon are reported near 0.9, and with such a value the same $R$ would give about 2.2 nm, so for real samples $R_0$ should be measured. The substrate signal is reduced to 0.310 of its bare-silicon value, and the oxide signal has reached 0.690 of its thick-film value. The two fractions add to 1, as section 2 requires.

The numerical check does not insert the exponential law. It integrates the local balance of emission and loss upward through silicon and oxide. For the film just found it gives these ratios:

| $\theta$ | $R$ | $d$ from the formula |
|---|---|---|
| 0° | 0.948 | 3.04 nm |
| 30° | 1.200 | 3.04 nm |
| 60° | 3.558 | 3.04 nm |

Tilting favours the oxide because the substrate electrons must cross the whole lengthened oxide path. The formula also shows what a set of angles can determine:

$$
\ln\left(1+\frac{R}{R_0}\right)=\frac{d}{\lambda}\,\frac{1}{\cos\theta}.
$$

Plotted against $1/\cos\theta$, the left side is a straight line through the origin with slope $d/\lambda$. Angular data therefore give the thickness in units of $\lambda$; a thickness in nanometres still needs a value of $\lambda$.

## 5. Thin and thick films

Let $u=d/L$. For a thin film, $u\ll1$ and $R/R_0=e^u-1\approx u$, so

$$
d\approx L\,\frac{R}{R_0}.
$$

Neither line is then appreciably attenuated by the film, and the oxide signal simply counts atoms. The next term of the series shows the error of this estimate:

$$
\frac{L\,R/R_0}{d}=\frac{e^u-1}{u}=1+\frac u2+\dots
$$

The linear estimate is too large by the relative amount $u/2$ at leading order. In the numerical case $u=1.17$ is not small. The estimate gives 5.77 nm in place of 3.04 nm, so the logarithm is essential.

For a thick film, $R\gg R_0$ and $d\approx L\ln(R/R_0)$. The oxide signal has saturated, and the thickness information sits in the fading substrate line. To see what this does to the precision, differentiate the main result:

$$
\frac{\partial d}{\partial R}=L\,\frac{1/R_0}{1+R/R_0}=\frac{L}{R_0+R}.
$$

For a relative error $r=\delta R/R$ this gives

$$
\delta d=L\,r\,\frac{R}{R_0+R}=L\,r\left(1-e^{-u}\right),
$$

where the last step uses $R/R_0=e^u-1$ and $1+R/R_0=e^u$. At fixed $r$ the absolute error approaches $Lr$. But $r$ does not stay fixed. If the substrate counts $N_{\rm s}$ follow Poisson statistics, their relative uncertainty is $1/\sqrt{N_{\rm s}}$, which grows as $e^{u/2}$ at constant counting time. For a thick film this term dominates $r$ and limits the usable thickness even before background is considered. For a thin film the few oxide counts dominate $r$ instead.

In the numerical case $\partial d/\partial R=1.493$ nm. An error of $+5\%$ in $R$ means $\delta R=0.06$, and to first order $\delta d=1.493\ {\rm nm}\times0.06=0.090$ nm. An error of $+5\%$ in $R_0$ gives $-0.090$ nm, because $d$ depends on these two quantities through their quotient.

The effect of $\lambda$ depends on how $R_0$ was obtained. With a measured $R_0$ held fixed, $d$ is proportional to $\lambda$, and a 5% error in $\lambda$ changes $d$ by $0.05\times3.04\ {\rm nm}=0.152$ nm. If $R_0$ is instead calculated from $n_{\rm o}\lambda/(n_{\rm Si}\lambda_{\rm Si})$ with $\lambda_{\rm Si}$ fixed, it rises with $\lambda$ and partly compensates:

$$
\frac{\partial d}{\partial\ln\lambda}=d-L\frac{R}{R_0+R}=3.040\ {\rm nm}-1.792\ {\rm nm}=1.248\ {\rm nm}.
$$

To first order, the same 5% error then changes $d$ by 0.062 nm.

## 6. A contamination layer

Let a uniform layer of thickness $c$ cover the oxide, with attenuation length $\lambda_{\rm c}$ for both lines. Each signal acquires the same factor:

$$
R\;\to\;\frac{I_{\rm o}\,e^{-c/(\lambda_{\rm c}\cos\theta)}}{I_{\rm s}\,e^{-c/(\lambda_{\rm c}\cos\theta)}}=R .
$$

The ratio survives although both signals become weaker. The layer must contain no silicon, since its own silicon signal would not cancel. The reference signals must also be free of unequal contamination: they come from two separate samples, so a layer on one of them would change $R_0$.

The balance integration was repeated for 24 combinations of thickness, angle and cover, half of them with a 1.0 nm contamination layer. The formula recovered every thickness to better than $10^{-10}$ nm. This measures the agreement of the algebra with its model, not the accuracy of a measurement.

## 7. Unequal attenuation lengths

Now relax the central assumption. Let oxide electrons keep the length $\lambda$ in the oxide, while substrate electrons have $\lambda(1+\varepsilon)$ there. The references are unchanged, since neither involves substrate electrons crossing oxide. With $u=d/L$,

$$
\frac{R}{R_0}=\left(1-e^{-u}\right)e^{u/(1+\varepsilon)} .
$$

The two exponentials no longer combine into $e^u-1$. Both factors still increase with $u$, so the thickness remains unique and can be found numerically.

What error results from using the equal-length formula anyway? For $|\varepsilon|\ll1$ and $|\varepsilon|u\ll1$, expand $1/(1+\varepsilon)\approx1-\varepsilon$ and $e^{-\varepsilon u}\approx1-\varepsilon u$:

$$
\frac{R}{R_0}\approx(1-e^{-u})e^u(1-\varepsilon u)=(e^u-1)(1-\varepsilon u).
$$

Adding 1 and taking out $e^u$ gives

$$
1+\frac{R}{R_0}\approx e^u-\varepsilon u(e^u-1)
=e^u\left[1-\varepsilon u(1-e^{-u})\right].
$$

The logarithm is $u-\varepsilon u(1-e^{-u})$ to first order. Multiplying by $L$ gives the apparent thickness, whose error relative to the true one is

$$
\frac{d_{\rm app}-d}{d}\approx-\varepsilon\left(1-e^{-u}\right).
$$

For thin films the error vanishes, because there is little oxide for the substrate electrons to cross. For thicker films, within the stated regime, it approaches $-\varepsilon$.

The stronger binding in the oxide gives its electrons the lower kinetic energy. In a model where $\lambda$ grows as energy to the power 0.75, a shift of 4 eV at 1400 eV gives

$$
\varepsilon=\left(1+\frac{4}{1400}\right)^{0.75}-1\approx0.00214 .
$$

For the 3.04 nm film the predicted error is $-0.214\%\times0.690$, or about $-0.15\%$, in agreement with the numerical value. Equal lengths are thus a good approximation for these two lines, in this model. A line from another element, at a very different kinetic energy, would not have this protection.

A deliberate mismatch of 20% gives an error of $-11.1\%$, while the first-order formula predicts $-13.8\%$. Most of the difference comes from the expansion of the exponent. Its actual relative change is $\varepsilon/(1+\varepsilon)=0.167$, not 0.2, and $0.167\times0.690$ already gives $-11.5\%$.

## 8. An uneven film

Finally, let the thickness vary over the analysed area, on terraces wide enough that edges and shadowing can be ignored. The detector adds signals, not thicknesses. With $\langle\cdots\rangle$ for an area average and equal attenuation lengths restored,

$$
I_{\rm s}=I_{\rm s}^\infty\left\langle e^{-d/L}\right\rangle,
\qquad
I_{\rm o}=I_{\rm o}^\infty\left(1-\left\langle e^{-d/L}\right\rangle\right).
$$

Hence $1+R/R_0=1/\langle e^{-d/L}\rangle$, and the formula returns

$$
d_{\rm app}=-L\ln\left\langle e^{-d/L}\right\rangle .
$$

The exponential is convex, so its average is at least its value at the mean: $\langle e^{-d/L}\rangle\ge e^{-\langle d\rangle/L}$. Taking $-L\ln$ reverses the inequality and gives $d_{\rm app}\le\langle d\rangle$. Compared with a uniform film of the mean thickness, the thin regions add more substrate signal than the thick regions remove.

For equal areas of thickness $\bar d+s$ and $\bar d-s$,

$$
\left\langle e^{-d/L}\right\rangle=e^{-\bar d/L}\,\frac{e^{-s/L}+e^{s/L}}2=e^{-\bar d/L}\cosh\frac sL,
$$

$$
\bar d-d_{\rm app}=L\ln\cosh\frac sL\approx\frac{s^2}{2L}\qquad(s\ll L).
$$

With $\bar d=3.04$ nm and $s=1.0$ nm at $30^\circ$, the formula returns 2.85 nm. The deficit is 0.188 nm, and the small-variation estimate is 0.192 nm. Because $L=\lambda\cos\theta$, this leading-order deficit grows with tilt. Within the terrace model, unevenness therefore makes the apparent thickness fall as the sample is tilted. The converse does not hold for real samples: on a perfectly flat film, elastic scattering analysed with a single $\lambda$, a finite acceptance angle of the detector, a positive $\varepsilon$, or an error in $R_0$ or in the angle can produce the same fall, the first two mainly beyond about $60^\circ$. The values computed by the program are in the numerical output below.

## Calculated quantities

```
attenuation length in oxide: 3.0 nm
attenuation length in silicon: 2.5 nm
silicon atom density, oxide/silicon: 0.45
emission angle from normal: 30 degrees
given signal ratio R: 1.20
reference ratio R0: 0.540
R/R0: 2.2222
ln(1 + R/R0): 1.1701
L = lambda cos(theta): 2.5981 nm
oxide thickness d: 3.040 nm
oxide thickness d: 57.4 bohr
surviving fraction of substrate signal: 0.3103
oxide signal / thick-oxide signal: 0.6897
thin-film estimate L R/R0: 5.774 nm
slope dd/dR: 1.493 nm
slope dd/dlnR0: -1.792 nm
first-order change of d for +5% in R: 0.090 nm
first-order change of d for +5% in R0: -0.090 nm
angle 0 degrees: transported R = 0.9475, recovered d = 3.040 nm
angle 30 degrees: transported R = 1.2000, recovered d = 3.040 nm
angle 60 degrees: transported R = 3.5577, recovered d = 3.040 nm
largest thickness error in 24 test cases: 4.8e-11 nm
contamination layer in half of these cases: 1.0 nm
model kinetic energy of oxide line: 1400 eV
model chemical shift: 4 eV
model exponent of length against energy: 0.75
resulting length mismatch: 0.214 %
thickness error from this mismatch: -0.147 %
thickness error from a 20% mismatch: -11.1 %
uneven film, thickness variation: +/- 1.0 nm
uneven film, thickness returned: 2.852 nm
uneven film, deficit from mean: 0.188 nm
uneven film, estimate s^2/(2L): 0.192 nm
```
